**Adams–Moulton integration of the radial Dirac equation against Sommerfeld's formula**

The program integrates the large and small radial functions $P$ and $Q$ for $V=-Z/r$ on a grid uniform in $t=\ln r$, solving each implicit step as a closed 2 by 2 system. Here $h$ is the step in $t$, $p$ the order, $\kappa$ the Dirac quantum number, $E$ the Sommerfeld energy and $E_h$ the matched numerical eigenvalue. It asserts that $E_h-E$ for the 2s level at $Z=49$ follows $Kh^p$ for orders 2 to 5, with $K$ computed separately from a Wronskian integral over the analytic state. The observed orders at the finest steps are 2.000, 3.002, 3.954 and 5.007, and the errors there agree with the predictions to about 3% or better. Further assertions cover the solution of the implicit step and its singular step size, the convergence limit of corrector iteration, the error constant for 3p3/2, and the effect of moving the matching point for orders 3 and 4. On a coarse grid with $h=1/16$ the 1s energy is reproduced to rounding. With order 2 and the same step, 2s and 2p1/2 share the same error of 0.195 hartree, so neither the 1s energy nor this degeneracy measures the accuracy of the grid.

## Verification by program

```python
# Result under test: the radial Dirac equation for V = -Z/r, integrated
# with Adams-Moulton formulas of order p on a grid uniform in t = ln r and
# solved in closed form at each step, gives levels E_h with
#     E_h - E_Sommerfeld = K h^p + higher powers of h,
# where K follows from a Wronskian integral over the exact state.
# Energies of states with n = |kappa|, kappa < 0 are exact at every usable
# h, and for n > |kappa| the levels of +kappa and -kappa coincide there.
# Symbols (atomic units): P, Q large and small radial functions; E energy
# without rest energy; c speed of light; h step in t; kappa Dirac number;
# gamma = sqrt(kappa^2 - Z^2/c^2); lam = decay constant at large r.
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.optimize import brentq

c = 1.0 / constants.fine_structure
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
Z = 49.0
T_IN, T_OUT = 6.0, 2.25      # extent of grid below and above r = 2n/Z
ONE = np.eye(2)


def adams_weights(order):
    """Rational weights b_j at nodes 1, 0, -1, ... and error constant."""
    nodes = [1 - j for j in range(order)]
    moments = sp.Matrix(order, order,
                        lambda m, j: sp.Integer(nodes[j])**m)
    target = sp.Matrix([sp.Rational(1, m + 1) for m in range(order)])
    b = list(moments.LUsolve(target))
    rest = sp.Rational(1, order + 1) - sum(
        w * sp.Integer(s)**order for w, s in zip(b, nodes))
    return b, rest / sp.factorial(order)


def gamma_of(kappa):
    return math.sqrt(kappa**2 - (Z / c)**2)


def sommerfeld(n, kappa):
    x = (Z / c / (n - abs(kappa) + gamma_of(kappa)))**2
    root = math.sqrt(1 + x)
    return -c**2 * x / (root * (1 + root))


def matrices(E, kappa):
    m0 = np.array([[-kappa, Z / c], [-Z / c, kappa]])
    m1 = np.array([[0.0, 2 * c + E / c], [-E / c, 0.0]])
    return m0, m1


def regular_start(E, kappa, radii):
    """Power series of the solution regular at the origin."""
    g = gamma_of(kappa)
    m0, m1 = matrices(E, kappa)
    a = np.array([kappa - g, Z / c] if kappa < 0 else [Z / c, g + kappa])
    coefs = [a]
    for i in range(1, 25):
        a = ((g + i) * ONE + m0) @ (m1 @ a) / (i * (2 * g + i))
        coefs.append(a)
    return [(r / radii[0])**g * sum(a * r**i for i, a in enumerate(coefs))
            for r in radii]


def decaying_series(E, kappa, terms):
    """lam, sigma, a_i of exp(-lam r) r^sigma sum a_i r^(-i)."""
    m0, _ = matrices(E, kappa)
    upper = 2 * c + E / c
    lam = math.sqrt(-E * upper / c)
    sigma = Z * (1 + E / c**2) / lam
    right = np.array([1.0, -lam / upper])
    left = np.array([E / c, lam])
    coefs = [right]
    for i in range(1, terms):
        rhs = ((sigma - i + 1) * ONE - m0) @ coefs[-1]
        part = np.array([rhs[0] / lam, 0.0])
        mix = left @ (((sigma - i) * ONE - m0) @ part)
        coefs.append(part + mix / (i * (left @ right)) * right)
    return lam, sigma, coefs


def decaying_start(E, kappa, radii):
    lam, sigma, coefs = decaying_series(E, kappa, 12)
    r0 = radii[0]
    return [math.exp(-lam * (r - r0)) * (r / r0)**sigma
            * sum(a * r**(-i) for i, a in enumerate(coefs)) for r in radii]


def implicit_solve(u, v, kappa, a, sp_, sq_):
    """Solve (1 - a A) y = s for A = [[-kappa, u], [-v, kappa]]."""
    det = 1.0 + a * a * (u * v - kappa * kappa)
    return (((1 - a * kappa) * sp_ + a * u * sq_) / det,
            ((1 + a * kappa) * sq_ - a * v * sp_) / det)


def integrate(E, kappa, radii, step, b, start):
    """Adams-Moulton integration; step is signed; returns last P, Q."""
    history = []
    for r, y in zip(radii, start):
        v = (E * r + Z) / c
        u = 2 * c * r + v
        history.insert(0, (-kappa * y[0] + u * y[1],
                           -v * y[0] + kappa * y[1]))
    P, Q = float(start[-1][0]), float(start[-1][1])
    a = step * b[0]
    back = [step * w for w in b[1:]]
    for r in radii[len(start):]:
        v = (E * r + Z) / c
        u = 2 * c * r + v
        s1, s2 = P, Q
        for w, f in zip(back, history):
            s1 += w * f[0]
            s2 += w * f[1]
        P, Q = implicit_solve(u, v, kappa, a, s1, s2)
        history.insert(0, (-kappa * P + u * Q, -v * P + kappa * Q))
        history.pop()
    return P, Q


rational = {p: adams_weights(p) for p in (2, 3, 4, 5)}
weights = {p: [float(x) for x in rational[p][0]] for p in rational}


def level(n, kappa, order, per_unit, shift=0.0):
    """Matched eigenvalue with step 1/per_unit in t."""
    h = 1.0 / per_unit
    rc = 2 * n / Z
    n_out = round((T_IN + shift) * per_unit)
    n_in = round((T_OUT - shift) * per_unit)
    out = [rc * math.exp(-T_IN + i * h) for i in range(n_out + 1)]
    inn = [rc * math.exp(T_OUT - i * h) for i in range(n_in + 1)]
    b, k = weights[order], order - 1

    def mismatch(E):
        p1, q1 = integrate(E, kappa, out, h, b,
                           regular_start(E, kappa, out[:k]))
        p2, q2 = integrate(E, kappa, inn, -h, b,
                           decaying_start(E, kappa, inn[:k]))
        return p1 * q2 - q1 * p2

    guess = sommerfeld(n, kappa)
    return brentq(mismatch, 1.02 * guess, 0.98 * guess,
                  xtol=1e-12, rtol=1e-15)


def exact_state(n, kappa):
    """Coefficients of r^(gamma+j) exp(-lam r), rows P and Q."""
    lam, _, a = decaying_series(sommerfeld(n, kappa), kappa,
                                n - abs(kappa) + 1)
    return lam, np.array(a[::-1]).T


def t_derivative(coefs, g, lam):
    j = np.arange(coefs.shape[1])
    new = np.zeros((2, coefs.shape[1] + 1))
    new[:, :-1] += (g + j) * coefs
    new[:, 1:] -= lam * coefs
    return new


def values(coefs, g, lam, r):
    return r**g * np.exp(-lam * r) * np.array(
        [np.polynomial.polynomial.polyval(r, row) for row in coefs])


X, WX = np.polynomial.legendre.leggauss(200)


def gauss(func, lo, hi):
    t = 0.5 * (hi - lo) * X + 0.5 * (hi + lo)
    return 0.5 * (hi - lo) * np.sum(WX * func(np.exp(t)))


def error_constant(n, kappa, order, shift=0.0):
    """K in E_h - E = K h^order, and its outward and inward integrals."""
    g = gamma_of(kappa)
    lam, y = exact_state(n, kappa)
    d = y
    for _ in range(order + 1):
        d = t_derivative(d, g, lam)

    def wronskian(r):
        f, fd = values(y, g, lam, r), values(d, g, lam, r)
        return f[0] * fd[1] - f[1] * fd[0]

    tc = math.log(2 * n / Z)
    norm = gauss(lambda r: r * np.sum(values(y, g, lam, r)**2, axis=0),
                 tc - 12, tc + 3)
    i_out = gauss(wronskian, tc - T_IN, tc + shift)
    i_in = gauss(wronskian, tc + shift, tc + T_OUT)
    big_c = float(rational[order][1])
    K = -c * big_c / norm * (i_out + (-1)**order * i_in)
    return K, i_out, i_in


print(f"Z = {Z:.0f}, c = {c:.6f} a.u.")

# Weights and error constants, checked on the exponential function.
mp.mp.dps = 40
for p, (b, const) in rational.items():
    s = mp.mpf("0.001")
    rest = mp.exp(s) - 1 - s * sum(
        mp.mpf(int(w.p)) / int(w.q) * mp.exp((1 - j) * s)
        for j, w in enumerate(b))
    assert abs(rest / s**(p + 1) / mp.mpf(float(const)) - 1) < 0.01
    print(f"order {p}: b = {', '.join(map(str, b))}; C = {const}")

# The terminating series with Sommerfeld's energy solves the equation.
for n, kappa in ((1, -1), (2, -1), (2, 1), (3, -2)):
    E, g = sommerfeld(n, kappa), gamma_of(kappa)
    lam, y = exact_state(n, kappa)
    r = np.linspace(0.05, 8, 40) * n / Z
    f = values(y, g, lam, r)
    df = values(t_derivative(y, g, lam), g, lam, r)
    v = (E * r + Z) / c
    res = df - np.array([-kappa * f[0] + (2 * c * r + v) * f[1],
                         -v * f[0] + kappa * f[1]])
    assert np.max(np.abs(res)) < 1e-10 * np.max(np.abs(df))

E2 = sommerfeld(2, -1)
E1 = sommerfeld(1, -1)
print(f"Sommerfeld 1s: {E1:.9f} hartree")
print(f"Sommerfeld 2s: {E2:.9f} hartree = {E2 * hartree_ev:.4f} eV")
print(f"gamma for |kappa| = 1: {gamma_of(-1):.8f}")
lam2 = decaying_series(E2, -1, 1)[0]
r_lo, r_mid, r_hi = [4 / Z * math.exp(x) for x in (-T_IN, 0, T_OUT)]
print(f"2s grid: first r = {r_lo:.4e}, matching r = {r_mid:.6f}, "
      f"last r = {r_hi:.6f} bohr")
print(f"2s decay constant lam = {lam2:.6f} 1/bohr, "
      f"lam * last r = {lam2 * r_hi:.3f}")

# Closed 2 by 2 solution, its singular step, and corrector iteration.
v = (E2 * r_hi + Z) / c
u = 2 * c * r_hi + v
A = np.array([[1.0, u], [-v, -1.0]])          # kappa = -1
mu = max(np.linalg.eigvals(A).real)
rhs = np.array([1.0, 0.1])
for fraction in (0.3, 1.2):
    a = fraction / mu
    direct = np.array(implicit_solve(u, v, -1, a, *rhs))
    assert np.allclose((ONE - a * A) @ direct, rhs, rtol=1e-9, atol=1e-9)
    trial = rhs.copy()
    for _ in range(60):
        trial = rhs + a * (A @ trial)
    gap = np.linalg.norm(trial - direct) / np.linalg.norm(direct)
    assert gap < 1e-10 if fraction < 1 else gap > 1e2
    print(f"|a| mu = {fraction}: relative gap of corrector iteration "
          f"after 60 rounds = {gap:.1e}")
print(f"positive eigenvalue mu of A at last r = {mu:.4f}")
for p in weights:
    h_sing = 1 / (weights[p][0] * mu)
    dets = [np.linalg.det(ONE - q * h_sing * weights[p][0] * A)
            for q in (0.99, 1.01)]
    assert dets[0] > 0 > dets[1]
    print(f"order {p}: a step solved at last r would be singular for h = {h_sing:.5f}")

# Order of convergence and error constant for 2s.
print("2s errors E_h - E in hartree:")
for p in weights:
    K, i_out, i_in = error_constant(2, -1, p)
    if p % 2:
        assert abs(i_out + i_in) < 1e-4 * abs(i_out)
    errors = []
    for m in ((64, 128, 256) if p < 5 else (32, 64, 128)):
        errors.append(level(2, -1, p, m) - E2)
        print(f"  order {p}, h = 1/{m}: {errors[-1]:.4e}, "
              f"predicted {K / m**p:.4e}")
    slopes = [math.log2(abs(errors[i] / errors[i + 1])) for i in (0, 1)]
    ratio = errors[-1] / (K / m**p)
    print(f"  order {p}: K = {K:.5f} hartree, observed orders "
          f"{slopes[0]:.3f}, {slopes[1]:.3f}, last ratio {ratio:.4f}")
    # Tolerances allow for the next power of h at the finest step.
    assert abs(slopes[1] - p) < 0.2
    assert abs(ratio - 1) < 0.12

# Another state with one radial factor.
E3 = sommerfeld(3, -2)
err3 = level(3, -2, 4, 256) - E3
pred3 = error_constant(3, -2, 4)[0] / 256**4
assert abs(err3 / pred3 - 1) < 0.12
print(f"3p3/2: E = {E3:.9f} hartree; order 4, h = 1/256: error "
      f"{err3:.4e}, predicted {pred3:.4e} hartree")

# Moving the matching point changes K for odd p, not for even p.
for p in (3, 4):
    e0 = level(2, -1, p, 256) - E2
    e1 = level(2, -1, p, 256, 0.5) - E2
    pred = error_constant(2, -1, p, 0.5)[0] / 256**p
    assert abs(e1 / pred - 1) < 0.15
    assert abs(e1 / e0) < 0.5 if p == 3 else abs(e1 / e0 - 1) < 0.15
    print(f"matching r times exp(0.5), order {p}, h = 1/256: error "
          f"{e1:.4e} hartree, ratio to unshifted {e1 / e0:.4f}")

# The 1s energy is exact on a coarse grid; 2s and 2p1/2 stay degenerate.
worst = max(abs(level(1, -1, p, 16) / E1 - 1) for p in weights)
assert worst < 1e-12
print(f"1s, h = 1/16, orders 2 to 5: largest relative error {worst:.1e}")
s_coarse, p_coarse = level(2, -1, 2, 16), level(2, 1, 2, 16)
assert abs(s_coarse / E2 - 1) > 1e-5
assert abs(s_coarse / p_coarse - 1) < 1e-12
print(f"2s, order 2, h = 1/16: error {s_coarse - E2:.6f} hartree")
print(f"2p1/2, order 2, h = 1/16: error {p_coarse - E2:.6f} hartree")
print(f"difference of these two levels: "
      f"{abs(s_coarse - p_coarse):.1e} hartree")
m0, m1 = matrices(s_coarse, -1)
m0_partner, _ = matrices(s_coarse, 1)
S = ONE + m1 / Z                              # 1 - kappa M1/Z, kappa = -1
assert np.allclose(S @ m0, m0_partner @ S, rtol=1e-12, atol=1e-11)
S_1s = ONE + matrices(E1, -1)[1] / Z
assert abs(np.linalg.det(S_1s)) < 1e-11
print(f"det S at the coarse 2s level = {np.linalg.det(S):.6f}, "
      f"at 1s |det S| = {abs(np.linalg.det(S_1s)):.1e}")

print("all assertions hold")
```

It prints:

```
Z = 49, c = 137.035999 a.u.
order 2: b = 1/2, 1/2; C = -1/12
order 3: b = 5/12, 2/3, -1/12; C = -1/24
order 4: b = 3/8, 19/24, -5/24, 1/24; C = -19/720
order 5: b = 251/720, 323/360, -11/30, 53/360, -19/720; C = -3/160
Sommerfeld 1s: -1241.541491864 hartree
Sommerfeld 2s: -312.993759932 hartree = -8516.9941 eV
gamma for |kappa| = 1: 0.93388623
2s grid: first r = 2.0235e-04, matching r = 0.081633, last r = 0.774509 bohr
2s decay constant lam = 24.915271 1/bohr, lam * last r = 19.297
|a| mu = 0.3: relative gap of corrector iteration after 60 rounds = 0.0e+00
|a| mu = 1.2: relative gap of corrector iteration after 60 rounds = 6.6e+04
positive eigenvalue mu of A at last r = 17.2804
order 2: a step solved at last r would be singular for h = 0.11574
order 3: a step solved at last r would be singular for h = 0.13889
order 4: a step solved at last r would be singular for h = 0.15432
order 5: a step solved at last r would be singular for h = 0.16600
2s errors E_h - E in hartree:
  order 2, h = 1/64: 1.2207e-02, predicted 1.2207e-02
  order 2, h = 1/128: 3.0517e-03, predicted 3.0517e-03
  order 2, h = 1/256: 7.6293e-04, predicted 7.6293e-04
  order 2: K = 49.99922 hartree, observed orders 2.000, 2.000, last ratio 1.0000
  order 3, h = 1/64: 3.7595e-04, predicted 3.7379e-04
  order 3, h = 1/128: 4.6861e-05, predicted 4.6723e-05
  order 3, h = 1/256: 5.8491e-06, predicted 5.8404e-06
  order 3: K = 97.98619 hartree, observed orders 3.004, 3.002, last ratio 1.0015
  order 4, h = 1/64: -3.3924e-06, predicted -3.8589e-06
  order 4, h = 1/128: -2.2664e-07, predicted -2.4118e-07
  order 4, h = 1/256: -1.4620e-08, predicted -1.5074e-08
  order 4: K = -64.74233 hartree, observed orders 3.904, 3.954, last ratio 0.9699
  order 5, h = 1/32: -1.3617e-05, predicted -1.3371e-05
  order 5, h = 1/64: -4.2271e-07, predicted -4.1785e-07
  order 5, h = 1/128: -1.3144e-08, predicted -1.3058e-08
  order 5: K = -448.66805 hartree, observed orders 5.010, 5.007, last ratio 1.0066
3p3/2: E = -134.835020364 hartree; order 4, h = 1/256: error -1.2548e-08, predicted -1.2647e-08 hartree
matching r times exp(0.5), order 3, h = 1/256: error 1.4121e-06 hartree, ratio to unshifted 0.2414
matching r times exp(0.5), order 4, h = 1/256: error -1.4940e-08 hartree, ratio to unshifted 1.0219
1s, h = 1/16, orders 2 to 5: largest relative error 5.6e-16
2s, order 2, h = 1/16: error 0.195233 hartree
2p1/2, order 2, h = 1/16: error 0.195233 hartree
difference of these two levels: 5.7e-14 hartree
det S at the coarse 2s level = 0.741613, at 1s |det S| = 0.0e+00
all assertions hold
```
